# Cheap Gradients and Implicit Differentiation of Converged Coupled-Cluster Equations: a program that tests the result

```python
"""Result under test: reverse-mode differentiation yields all derivatives of a
scalar energy E(x) at a bounded multiple of its arithmetic cost (5 for unit-cost
scalar operations, 3 for tensor contractions). For amplitudes t = G(t, x),
    dE/dx = E_x + G_x^T lam,   (1 - G_t^T) lam = E_t,
needs only the converged t, not the iteration history.
x: Fock elements and antisymmetrized integrals <pq||rs>; t: CCD doubles
amplitudes t[i,j,a,b]; lam: adjoint amplitudes; i,j,k,l occupied and a,b,c,d
virtual spin orbitals. Energies in hartree, lengths in bohr."""
import itertools
import math
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf

rng = np.random.default_rng(7)


# ---------- scalar programs: every arithmetic operation is counted ----------
class Num:
    count = 0

    def __init__(self, value):
        self.value = value

    def __add__(self, other):
        Num.count += 1
        return Num(self.value + other.value)

    def __sub__(self, other):
        Num.count += 1
        return Num(self.value - other.value)

    def __mul__(self, other):
        Num.count += 1
        return Num(self.value * other.value)

    def __truediv__(self, other):
        Num.count += 1
        return Num(self.value / other.value)


class Var:
    """A counted number that records how it was made."""

    def __init__(self, num, tape, kind="", args=()):
        self.num, self.tape, self.kind, self.args = num, tape, kind, args
        self.bar = Num(0.0)
        tape.append(self)

    def __add__(self, other):
        return Var(self.num + other.num, self.tape, "+", (self, other))

    def __sub__(self, other):
        return Var(self.num - other.num, self.tape, "-", (self, other))

    def __mul__(self, other):
        return Var(self.num * other.num, self.tape, "*", (self, other))

    def __truediv__(self, other):
        return Var(self.num / other.num, self.tape, "/", (self, other))


def scalar_reverse(function, x):
    tape = []
    leaves = [Var(Num(value), tape) for value in x]
    result = function(leaves)
    result.bar = Num(1.0)
    for v in reversed(tape):
        if not v.kind:
            continue
        a, b = v.args
        if v.kind == "+":
            a.bar = a.bar + v.bar
            b.bar = b.bar + v.bar
        elif v.kind == "-":
            a.bar = a.bar + v.bar
            b.bar = b.bar - v.bar
        elif v.kind == "*":
            a.bar = a.bar + v.bar * b.num
            b.bar = b.bar + v.bar * a.num
        else:
            quotient = v.bar / b.num
            a.bar = a.bar + quotient
            b.bar = b.bar - quotient * v.num
    return np.array([leaf.bar.value for leaf in leaves])


def opposite_spin_mp2(m):
    """Sum of (ia|jb)^2/(e_i+e_j-e_a-e_b), m occupied and m virtual orbitals."""
    def function(x):
        total = None
        labels = itertools.product(range(m), repeat=4)
        for position, (i, j, a, b) in enumerate(labels, start=2 * m):
            g = x[position]
            term = g * g / (x[i] + x[j] - x[m + a] - x[m + b])
            total = term if total is None else total + term
        return total
    return function


def product_chain(x):
    total = x[0]
    for factor in x[1:]:
        total = total * factor
    return total


def scalar_case(name, function, x):
    Num.count = 0
    function([Num(value) for value in x])
    energy_cost = Num.count
    Num.count = 0
    gradient = scalar_reverse(function, x)
    ratio = Num.count / energy_cost
    direction = rng.normal(size=len(x))
    direction /= np.linalg.norm(direction)
    h = 1e-5
    numeric = (function(x + h * direction) - function(x - h * direction)) / (2 * h)
    assert abs(numeric - gradient @ direction) < 1e-7 * (1 + abs(numeric))
    assert ratio <= 5
    print(f"{name}: inputs {len(x)}, energy operations {energy_cost}, "
          f"(energy+gradient)/energy = {ratio:.3f}")


print("Scalar programs, cost in arithmetic operations")
for m in (2, 3, 4):
    x_mp2 = np.concatenate([rng.uniform(-1, -0.5, m), rng.uniform(0.5, 1, m),
                            rng.uniform(-0.1, 0.1, m**4)])
    scalar_case(f"opposite-spin MP2, {m} occ + {m} virt", opposite_spin_mp2(m), x_mp2)
scalar_case("chain of products", product_chain, rng.uniform(0.9, 1.1, 200))


# ---------- tensor programs: multiply-adds of executed contractions ----------
class Work:
    count = 0


class Node:
    def __init__(self, value, tape=None, pull=None):
        self.value, self.pull, self.bar = value, pull, 0.0
        if tape is not None:
            tape.append(self)


def contract(spec, a, b):
    """Pair contraction; the loop runs over all distinct indices."""
    first, second = spec.split("->")[0].split(",")
    extent = dict(zip(first + second, a.shape + b.shape))
    Work.count += math.prod(extent.values())
    return np.einsum(spec, a, b)


def product(tape, spec, A, B):
    inputs, out = spec.split("->")
    ia, ib = inputs.split(",")

    def pull(bar):  # counted as if accumulated directly onto the adjoints
        A.bar = A.bar + contract(f"{out},{ib}->{ia}", bar, B.value)
        B.bar = B.bar + contract(f"{out},{ia}->{ib}", bar, A.value)
    return Node(contract(spec, A.value, B.value), tape, pull)


def combine(tape, *terms):
    """Linear combination of axis-permuted tensors: (factor, axes, node)."""
    value = sum(c * node.value.transpose(axes) for c, axes, node in terms)
    Work.count += len(terms) * value.size

    def pull(bar):
        Work.count += len(terms) * bar.size
        for c, axes, node in terms:
            node.bar = node.bar + c * bar.transpose(np.argsort(axes))
    return Node(value, tape, pull)


def scale(tape, node, factors):
    Work.count += factors.size

    def pull(bar):
        Work.count += factors.size
        node.bar = node.bar + bar * factors
    return Node(node.value * factors, tape, pull)


def sweep(tape, inputs, output, seed):
    for node in (*tape, *inputs):
        node.bar = 0.0
    output.bar = seed
    for node in reversed(tape):
        node.pull(node.bar)


SAME, SWAP_IJ, SWAP_AB, SWAP_BOTH = (0, 1, 2, 3), (1, 0, 2, 3), (0, 1, 3, 2), (1, 0, 3, 2)
PAIR = (0, 1)


def update(tape, t_in, x, inv_gap):
    """CCD residual R(t) and fixed-point map G(t_in) = t + R(t)/gap, where t is
    the antisymmetrized part of t_in."""
    t = combine(tape, (0.25, SAME, t_in), (-0.25, SWAP_IJ, t_in),
                (-0.25, SWAP_AB, t_in), (0.25, SWAP_BOTH, t_in))
    g = x["oovv"]
    w_oo = combine(tape, (1, PAIR, x["oo"]),
                   (0.5, PAIR, product(tape, "klcd,jlcd->kj", g, t)))
    w_vv = combine(tape, (1, PAIR, x["vv"]),
                   (-0.5, PAIR, product(tape, "klcd,klbd->bc", g, t)))
    w_oooo = combine(tape, (1, SAME, x["oooo"]),
                     (0.5, SAME, product(tape, "klcd,ijcd->klij", g, t)))
    w_ovvo = combine(tape, (1, SAME, x["ovvo"]),
                     (0.5, SAME, product(tape, "klcd,ljdb->kbcj", g, t)))
    virt = product(tape, "bc,ijac->ijab", w_vv, t)
    occ = product(tape, "kj,ikab->ijab", w_oo, t)
    hole = product(tape, "klij,klab->ijab", w_oooo, t)
    particle = product(tape, "abcd,ijcd->ijab", x["vvvv"], t)
    ring = product(tape, "kbcj,ikac->ijab", w_ovvo, t)
    residual = combine(
        tape, (1, SAME, g), (1, SAME, virt), (-1, SWAP_AB, virt),
        (-1, SAME, occ), (1, SWAP_IJ, occ), (0.5, SAME, hole),
        (0.5, SAME, particle), (1, SAME, ring), (-1, SWAP_IJ, ring),
        (-1, SWAP_AB, ring), (1, SWAP_BOTH, ring))
    step = scale(tape, residual, inv_gap)
    return residual, combine(tape, (1, SAME, t), (1, SAME, step))


def as_nodes(x):
    return {key: Node(value) for key, value in x.items()}


def apply_map(t, x, inv_gap):
    return update([], Node(t), as_nodes(x), inv_gap)[1].value


def solve(x, inv_gap, tol):
    t, steps = np.zeros_like(x["oovv"]), []
    for _ in range(400):
        new = apply_map(t, x, inv_gap)
        steps.append(np.linalg.norm(new - t))
        t = new
        if steps[-1] < tol:
            return t, steps
    raise AssertionError("amplitudes did not converge")


def correlation_energy(x, t):
    return 0.25 * float(contract("ijab,ijab->", x["oovv"], t))


def stored_numbers(tape):
    return sum(node.value.size for node in tape)


def implicit_gradient(x, t, inv_gap, tol):
    tape, t_node, nodes = [], Node(t), as_nodes(x)
    output = update(tape, t_node, nodes, inv_gap)[1]
    inputs = [t_node, *nodes.values()]
    source = 0.25 * x["oovv"]
    lam, steps = source.copy(), []
    for _ in range(400):
        sweep(tape, inputs, output, lam)
        new = source + t_node.bar
        Work.count += new.size
        steps.append(np.linalg.norm(new - lam))
        lam = new
        if steps[-1] < tol:
            break
    else:
        raise AssertionError("adjoint did not converge")
    sweep(tape, inputs, output, lam)
    gradient = {key: node.bar for key, node in nodes.items()}
    gradient["oovv"] = gradient["oovv"] + 0.25 * t
    return gradient, lam, steps, stored_numbers(tape) + t.size + lam.size


def unrolled_gradient(x, inv_gap, iterations):
    tape, nodes = [], as_nodes(x)
    start = Node(np.zeros_like(x["oovv"]))
    t = start
    for _ in range(iterations):
        t = update(tape, t, nodes, inv_gap)[1]
    sweep(tape, [start, *nodes.values()], t, 0.25 * x["oovv"])
    gradient = {key: node.bar for key, node in nodes.items()}
    gradient["oovv"] = gradient["oovv"] + 0.25 * t.value
    return gradient, stored_numbers(tape)


print("One CCD update, cost in multiply-adds")
for o, v in ((4, 4), (4, 8), (4, 16)):
    shapes = {"oo": (o, o), "vv": (v, v), "oovv": (o, o, v, v),
              "oooo": (o,) * 4, "vvvv": (v,) * 4, "ovvo": (o, v, v, o)}
    nodes = {key: Node(rng.normal(size=shape)) for key, shape in shapes.items()}
    t_node, tape = Node(rng.normal(size=(o, o, v, v))), []
    Work.count = 0
    output = update(tape, t_node, nodes, np.ones((o, o, v, v)))[1]
    forward = Work.count
    sweep(tape, [t_node, *nodes.values()], output, rng.normal(size=(o, o, v, v)))
    total = Work.count
    assert total <= 3 * forward
    n_inputs = sum(node.value.size for node in nodes.values())
    print(f"o={o}, v={v}: inputs {n_inputs}, forward {forward}, "
          f"(forward+reverse)/forward = {total / forward:.3f}")


# ---------- linear H4 chain ----------
N_OCC, N_SPIN = 4, 8


def chain(spacing, reference=None):
    mol = gto.M(atom=[("H", (0.0, 0.0, k * spacing)) for k in range(4)],
                unit="Bohr", basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-8
    e_hf = mf.kernel()
    assert mf.converged
    C = mf.mo_coeff
    if reference is not None:  # keep orbital signs continuous with the geometry
        C = C * np.sign(np.diag(reference.T @ mol.intor("int1e_ovlp") @ C))
    h_mo = C.T @ mf.get_hcore() @ C
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), C, C, C, C,
                    optimize=True)
    space, spin = np.repeat(np.arange(4), 2), np.tile([0, 1], 4)
    same = (spin[:, None] == spin[None, :]).astype(float)
    h = h_mo[np.ix_(space, space)] * same
    chem = eri[np.ix_(space, space, space, space)]
    chem = chem * same[:, :, None, None] * same[None, None, :, :]
    phys = chem.transpose(0, 2, 1, 3)
    anti = phys - phys.transpose(0, 1, 3, 2)
    o, v = slice(0, N_OCC), slice(N_OCC, N_SPIN)
    fock = h + np.einsum("pkqk->pq", anti[:, o, :, o])
    x = {"oo": fock[o, o], "vv": fock[v, v], "oovv": anti[o, o, v, v],
         "oooo": anti[o, o, o, o], "vvvv": anti[v, v, v, v], "ovvo": anti[o, v, v, o]}
    return x, h, anti, e_hf, mol.energy_nuc(), C


spacing = 1.8
x, h_so, anti, e_hf, e_nuc, C_ref = chain(spacing)
e_o, e_v = np.diag(x["oo"]), np.diag(x["vv"])
gap = (e_o[:, None, None, None] + e_o[None, :, None, None]
       - e_v[None, None, :, None] - e_v[None, None, None, :])
inv_gap = 1 / gap

TOL = 1e-12
Work.count = 0
t, forward_steps = solve(x, inv_gap, TOL)
e_corr = correlation_energy(x, t)
energy_work = Work.count
gradient, lam, adjoint_steps, implicit_storage = implicit_gradient(x, t, inv_gap, TOL)
total_work = Work.count
K, K_adj = len(forward_steps), len(adjoint_steps)
cost_ratio = total_work / energy_work
cost_bound = 1 + (1 + 2 * (K_adj + 1)) / K
assert cost_ratio <= cost_bound

# Explicit second-quantized matrices test the CCD equations from their definition.
lower, parity = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])
annihilate = []
for p in range(N_SPIN):
    matrix = np.eye(1)
    for q in range(N_SPIN):
        matrix = np.kron(matrix, parity if q < p else lower if q == p else np.eye(2))
    annihilate.append(matrix)
pairs = list(itertools.combinations(range(N_SPIN), 2))
pair_op = {(p, q): annihilate[q] @ annihilate[p] for p, q in pairs}
H = sum(annihilate[p].T @ sum(h_so[p, q] * annihilate[q] for q in range(N_SPIN))
        for p in range(N_SPIN))
for p, q in pairs:
    H = H + pair_op[p, q].T @ sum(anti[p, q, r, s] * pair_op[r, s] for r, s in pairs)
phi = np.zeros(2**N_SPIN)
phi[0] = 1.0
for p in reversed(range(N_OCC)):
    phi = annihilate[p].T @ phi
occ_pairs = list(itertools.combinations(range(N_OCC), 2))
doubles = [(i, j, a, b) for i, j in occ_pairs for a, b in occ_pairs]


def exponential(T, vector, sign):
    result, term = vector.copy(), vector.copy()
    for order in range(1, 5):
        term = sign * (T @ term) / order
        result = result + term
    return result


def transformed_state(amplitudes):
    T = sum(amplitudes[i, j, a, b] * pair_op[a + N_OCC, b + N_OCC].T @ pair_op[i, j]
            for i, j, a, b in doubles)
    return exponential(T, H @ exponential(T, phi, 1), -1)


trial = 0.1 * rng.normal(size=t.shape)
trial = trial - trial.transpose(SWAP_IJ)
trial = trial - trial.transpose(SWAP_AB)
formula = update([], Node(trial), as_nodes(x), inv_gap)[0].value
state = transformed_state(trial)
residual_error = max(
    abs(formula[i, j, a, b]
        - (pair_op[a + N_OCC, b + N_OCC].T @ pair_op[i, j] @ phi) @ state)
    for i, j, a, b in doubles)
assert residual_error < 1e-7
assert abs(phi @ transformed_state(t) + e_nuc - e_hf - e_corr) < 1e-8
four = [k for k in range(2**N_SPIN) if bin(k).count("1") == N_OCC]
e_fci = np.linalg.eigvalsh(H[np.ix_(four, four)])[0] + e_nuc

# G is at most quadratic in t, so a unit central difference gives its Jacobian.
size = t.size
jacobian = np.empty((size, size))
for column in range(size):
    unit = np.zeros(size)
    unit[column] = 1.0
    unit = unit.reshape(t.shape)
    difference = apply_map(t + unit, x, inv_gap) - apply_map(t - unit, x, inv_gap)
    jacobian[:, column] = difference.ravel() / 2
dense_lam = np.linalg.solve(np.eye(size) - jacobian.T, 0.25 * x["oovv"].ravel())
adjoint_error = np.max(np.abs(dense_lam - lam.ravel()))
assert adjoint_error < 1e-9


def mean_rate(steps):
    tail = [step for step in steps if step < 1e-5]
    return (tail[-1] / tail[0]) ** (1 / (len(tail) - 1))


rate, rate_adj = mean_rate(forward_steps), mean_rate(adjoint_steps)
assert rate < 1 and abs(rate - rate_adj) < 0.1 * rate

# Spacing derivative: one adjoint against reconverged energies.
h_step = 5e-4
x_plus = chain(spacing + h_step, C_ref)[0]
x_minus = chain(spacing - h_step, C_ref)[0]
dx = {key: (x_plus[key] - x_minus[key]) / (2 * h_step) for key in x}


def along_spacing(grad):
    return sum(float(np.sum(grad[key] * dx[key])) for key in dx)


slope = along_spacing(gradient)
e_plus = correlation_energy(x_plus, solve(x_plus, inv_gap, TOL)[0])
e_minus = correlation_energy(x_minus, solve(x_minus, inv_gap, TOL)[0])
numeric_slope = (e_plus - e_minus) / (2 * h_step)
assert abs(slope - numeric_slope) < 1e-6  # finite-difference error of order h^2

to_ev_per_angstrom = (physical_constants["Hartree energy in eV"][0]
                      / (physical_constants["Bohr radius"][0] * 1e10))
print("Linear H4 chain, RHF orbitals, STO-3G, spin-orbital CCD")
print(f"spacing = {spacing:.2f} bohr")
print(f"RHF total energy = {e_hf:.8f} hartree")
print(f"CCD correlation energy = {e_corr:.8f} hartree")
print(f"CCD total energy = {e_hf + e_corr:.8f} hartree")
print(f"full CI total energy, same basis = {e_fci:.8f} hartree")
print(f"CCD minus full CI = {1e3 * (e_hf + e_corr - e_fci):.4f} millihartree")
print(f"largest CCD residual error against Fock space = {residual_error:.1e} hartree")
print(f"number of inputs = {sum(value.size for value in x.values())}")
print(f"convergence threshold on amplitude step norm = {TOL:.0e}")
print(f"forward iterations K = {K}, adjoint iterations K' = {K_adj}")
print(f"mean ratio of successive step norms: forward {rate:.4f}, adjoint {rate_adj:.4f}")
print(f"largest adjoint error against dense solve = {adjoint_error:.1e}")
print(f"energy cost = {energy_work} multiply-adds")
print(f"energy plus gradient cost = {total_work} multiply-adds")
print(f"(energy+gradient)/energy = {cost_ratio:.3f}, derived bound = {cost_bound:.3f}")
print(f"dE_corr/dspacing, implicit = {slope:.8f} hartree/bohr")
print(f"dE_corr/dspacing, reconverged energies = {numeric_slope:.8f} hartree/bohr")
print(f"dE_corr/dspacing, implicit = {slope * to_ev_per_angstrom:.5f} eV/angstrom")

print("Storage (numbers kept) and slope error (hartree/bohr) against stopping threshold")
storage_unrolled, storage_implicit, t_errors, slope_errors = [], [], [], []
for tol in (1e-4, 1e-8, 1e-12):
    t_stop, steps = solve(x, inv_gap, tol)
    grad_imp, _, _, kept = implicit_gradient(x, t_stop, inv_gap, TOL)
    grad_unr, kept_unr = unrolled_gradient(x, inv_gap, len(steps))
    storage_implicit.append(kept)
    storage_unrolled.append(kept_unr)
    t_errors.append(np.linalg.norm(t_stop - t))
    slope_errors.append(abs(along_spacing(grad_imp) - slope))
    unrolled_error = abs(along_spacing(grad_unr) - slope)
    print(f"threshold {tol:.0e}: K={len(steps)}, kept unrolled {kept_unr}, "
          f"kept implicit {kept}")
    if tol > TOL:
        print(f"   amplitude error {t_errors[-1]:.2e}, slope error implicit "
              f"{slope_errors[-1]:.2e}, unrolled {unrolled_error:.2e}")
largest_difference = max(np.max(np.abs(grad_unr[key] - gradient[key])) for key in x)
assert largest_difference < 1e-8
assert len(set(storage_implicit)) == 1
assert storage_unrolled[0] < storage_unrolled[1] < storage_unrolled[2]
order = np.log(slope_errors[0] / slope_errors[1]) / np.log(t_errors[0] / t_errors[1])
assert 0.8 < order < 1.2
print(f"order of slope error in amplitude error = {order:.3f}")
print(f"largest unrolled-implicit difference, all inputs = {largest_difference:.1e}")
print(f"storage ratio unrolled/implicit at tightest threshold = "
      f"{storage_unrolled[-1] / implicit_storage:.2f}")
print("all assertions hold")
```

Running it gives:

```
Scalar programs, cost in arithmetic operations
opposite-spin MP2, 2 occ + 2 virt: inputs 20, energy operations 95, (energy+gradient)/energy = 3.674
opposite-spin MP2, 3 occ + 3 virt: inputs 87, energy operations 485, (energy+gradient)/energy = 3.668
opposite-spin MP2, 4 occ + 4 virt: inputs 264, energy operations 1535, (energy+gradient)/energy = 3.667
chain of products: inputs 200, energy operations 199, (energy+gradient)/energy = 5.000
One CCD update, cost in multiply-adds
o=4, v=4: inputs 1056, forward 30272, (forward+reverse)/forward = 2.812
o=4, v=8: inputs 6480, forward 209568, (forward+reverse)/forward = 2.899
o=4, v=16: inputs 74256, forward 1950752, (forward+reverse)/forward = 2.957
Linear H4 chain, RHF orbitals, STO-3G, spin-orbital CCD
spacing = 1.80 bohr
RHF total energy = -2.11342892 hartree
CCD correlation energy = -0.06187977 hartree
CCD total energy = -2.17530868 hartree
full CI total energy, same basis = -2.17541114 hartree
CCD minus full CI = 0.1025 millihartree
largest CCD residual error against Fock space = 6.7e-16 hartree
number of inputs = 1056
convergence threshold on amplitude step norm = 1e-12
forward iterations K = 40, adjoint iterations K' = 38
mean ratio of successive step norms: forward 0.5185, adjoint 0.5185
largest adjoint error against dense solve = 2.8e-13
energy cost = 1211136 multiply-adds
energy plus gradient cost = 3390208 multiply-adds
(energy+gradient)/energy = 2.799, derived bound = 2.975
dE_corr/dspacing, implicit = -0.06259711 hartree/bohr
dE_corr/dspacing, reconverged energies = -0.06259711 hartree/bohr
dE_corr/dspacing, implicit = -3.21887 eV/angstrom
Storage (numbers kept) and slope error (hartree/bohr) against stopping threshold
threshold 1e-04: K=12, kept unrolled 40704, kept implicit 3904
   amplitude error 1.05e-04, slope error implicit 5.54e-06, unrolled 7.15e-05
threshold 1e-08: K=26, kept unrolled 88192, kept implicit 3904
   amplitude error 1.06e-08, slope error implicit 5.43e-10, unrolled 1.47e-08
threshold 1e-12: K=40, kept unrolled 135680, kept implicit 3904
order of slope error in amplitude error = 1.004
largest unrolled-implicit difference, all inputs = 2.1e-12
storage ratio unrolled/implicit at tightest threshold = 34.75
all assertions hold
```
